# Where the Electric Field Peaks in a Uniformly Doped Depletion Region: a numerical check

```python
# Result under test: in a fully depleted region with constant charge density rho
# and constant permittivity eps, u = |E|^2 obeys Laplacian(u) >= 2 g^2/n > 0,
# where g = rho/eps = div E and n is the number of dimensions (2 or 3).
# Hence |E| has its maximum on the boundary of the region.
# Lengths are in um, potentials in V, fields in V/um (100 V/um = 1 MV/cm).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu

rng = np.random.default_rng(7)
q = const.e

# --- Identity for an arbitrary potential and a constant diagonal permittivity
X = sp.symbols('x y z')
perm = sp.symbols('e1 e2 e3', positive=True)
pot = sp.Function('phi')(*X)
field = [-sp.diff(pot, v) for v in X]
charge = sum(e * sp.diff(f, v) for e, f, v in zip(perm, field, X))
square = sum(f**2 for f in field)
direct = sum(e * sp.diff(square, v, 2) for e, v in zip(perm, X))
derived = 2 * sum(e * sp.diff(f, v)**2 for e, v in zip(perm, X) for f in field)
derived += 2 * sum(f * sp.diff(charge, v) for f, v in zip(field, X))
assert sp.expand((direct - derived).doit()) == 0

# --- Lower bound on the squared field gradient, random symmetric gradients
for _ in range(2000):
    grad = rng.normal(size=(3, 3))
    grad = grad + grad.T
    weights = rng.uniform(0.5, 2.0, 3)
    weighted_sum = np.sum(weights[:, None] * grad**2)
    trace_bound = np.sum(weights * np.diag(grad))**2 / weights.sum()
    assert weighted_sum >= trace_bound * (1 - 1e-12)

# --- Growth of the largest field on a unit sphere, div E = 1, three dimensions
k = np.arange(4000) + 0.5
cos_t = 1 - 2 * k / 4000
sin_t = np.sqrt(1 - cos_t**2)
angle = np.pi * (1 + 5**0.5) * k
sphere = np.array([sin_t * np.cos(angle), sin_t * np.sin(angle), cos_t])


def field_squared(potential, points, step=1e-4):
    total = 0.0
    for axis in range(3):
        shift = np.zeros((3, 1))
        shift[axis] = step
        slope = (potential(points + shift) - potential(points - shift)) / (2 * step)
        total = total + slope**2
    return total


smallest_ratio = np.inf
for _ in range(50):
    c = rng.normal(scale=0.3, size=7)

    def trial(p, c=c):
        x, y, z = p
        return (-(x*x + y*y + z*z) / 6 + c[0]*x + c[1]*y + c[2]*z + c[3]*x*y
                + c[4]*(x*x - z*z) + c[5]*(x**3 - 3*x*y*y) + c[6]*x*y*z)

    centre = field_squared(trial, np.zeros((3, 1)))[0]
    gain = field_squared(trial, sphere).max() - centre
    smallest_ratio = min(smallest_ratio, gain / (1 / 9))
assert smallest_ratio >= 1
ball = field_squared(lambda p: -(p**2).sum(axis=0) / 6, sphere)
assert abs(ball.max() - 1 / 9) < 1e-7

# --- Parameters of the example (rough typical values for 4H-SiC)
donors_cm3 = 1e16
eps_r = 9.7
eps_r_other = 10.3
a = 1.0
drop = 200.0
eps = eps_r * const.epsilon_0
g = q * donors_cm3 * 1e6 / eps * 1e-12

# --- Two-dimensional Poisson solver: electrodes left, right and top,
# --- flat surface at y = 0 that is insulated or carries a given charge
side, cells = 4.0, 50
h = side / cells
nodes = cells + 1
axis_pts = np.linspace(0, side, nodes)
xx, yy = np.meshgrid(axis_pts, axis_pts, indexing='ij')
fixed = np.zeros((nodes, nodes), bool)
fixed[0, :] = fixed[-1, :] = fixed[:, -1] = True
second_x = diags([1, -2, 1], [-1, 0, 1], shape=(nodes, nodes)).tolil()
second_y = second_x.copy()
second_y[0, 1] = 2
lap = (kron(second_x, identity(nodes)) + kron(identity(nodes), second_y)) / h**2
free_rows = diags((~fixed).ravel().astype(float))
fixed_rows = diags(fixed.ravel().astype(float))
solver = splu((free_rows @ lap + fixed_rows).tocsc())


def peak_cell(source, electrode, surface_field=None):
    """Peak |E| over cell centres and the cell indices where it occurs."""
    rhs = -source * np.ones((nodes, nodes))
    if surface_field is not None:
        rhs[:, 0] -= 2 * surface_field / h
    rhs = np.where(fixed, electrode, rhs)
    p = solver.solve(rhs.ravel()).reshape(nodes, nodes)
    ex = -(p[1:, 1:] + p[1:, :-1] - p[:-1, 1:] - p[:-1, :-1]) / (2 * h)
    ey = -(p[1:, 1:] + p[:-1, 1:] - p[1:, :-1] - p[:-1, :-1]) / (2 * h)
    size = np.hypot(ex, ey)
    i, j = np.unravel_index(size.argmax(), size.shape)
    return size.max(), i, j


def at_electrode(i, j):
    return i in (0, cells - 1) or j == cells - 1


draws, hits = 40, 0
for _ in range(draws):
    amp = rng.normal(scale=15.0, size=(4, 4))
    bias = sum(amp[m, n] * np.cos(m * np.pi * xx / side) * np.cos(n * np.pi * yy / side)
               for m in range(4) for n in range(4))
    hits += at_electrode(*peak_cell(g, bias)[1:])
assert hits == draws

grounded = np.zeros((nodes, nodes))
slope_rel = 0.1
graded = g * (1 + slope_rel * (xx - side / 2))
graded_peak, gi, gj = peak_cell(graded, grounded)
assert slope_rel * g < graded.min()**2 / (2 * graded_peak)
assert at_electrode(gi, gj)

pocket_width = 0.3
pocket = g * np.exp(-((xx - 2)**2 + (yy - 2)**2) / (2 * pocket_width**2))
pocket_peak, pi_, pj = peak_cell(pocket, grounded)
px, py = (pi_ + 0.5) * h, (pj + 0.5) * h
pocket_depth = min(px, side - px, py, side - py)
assert pocket_depth > 1.0

patch_cm2 = 5e12
patch_field = q * patch_cm2 * 1e4 / eps * 1e-6
patch = patch_field * np.exp(-(axis_pts - 2)**2 / (2 * 0.5**2))
patch_peak, si, sj = peak_cell(g, grounded, patch)
assert sj == 0 and not at_electrode(si, sj)


# --- Half-round p+ stripe of radius a, depleted out to radius R
def outer_radius(volts, strength):
    def excess(R):
        return strength / 2 * (R*R*np.log(R / a) - (R*R - a*a) / 2) - volts
    return brentq(excess, a, 200.0, xtol=1e-12)


def radial_field(r, R, strength):
    return strength * (R*R - r*r) / (2 * r)


R = outer_radius(drop, g)
peak = radial_field(a, R, g)
ode = solve_ivp(lambda r, s: [-s[1], g - s[1] / r], (R, a), [drop, 0.0],
                rtol=1e-10, atol=1e-10)
assert abs(ode.y[0, -1]) < 1e-5 * drop
assert abs(-ode.y[1, -1] / peak - 1) < 1e-6
planar_peak = np.sqrt(2 * g * drop)
planar_width = np.sqrt(2 * drop / g)
planar_check = quad(lambda x: g * (planar_width - x), 0, planar_width)[0]
assert abs(planar_check / drop - 1) < 1e-9
assert abs(g * planar_width / planar_peak - 1) < 1e-9

mid = (a + R) / 2
mid_field = radial_field(mid, R, g)
distance = (R - a) / 2
bound = np.hypot(mid_field, g * distance / 2)
assert mid_field < bound < peak


def u_xy(x, y):
    return radial_field(np.hypot(x, y), R, g)**2


d = 1e-3
lap_u = (u_xy(mid + d, 0) + u_xy(mid - d, 0) + u_xy(mid, d) + u_xy(mid, -d)
         - 4 * u_xy(mid, 0)) / d**2
lap_formula = g**2 * (1 + (R / mid)**4)
assert abs(lap_u / lap_formula - 1) < 1e-4
assert lap_u > g**2

# --- Size of neglected effects
ion_a_cm, ion_b_cm = 3e8, 2.5e7


def ionization(volts):
    edge = outer_radius(volts, g)

    def rate(r):
        f = radial_field(r, edge, g)
        return ion_a_cm * 1e-4 * np.exp(-ion_b_cm * 1e-4 / f) if f > 1 else 0.0
    return quad(rate, a, edge, limit=200, points=[a + 0.1 * (edge - a)])[0]


ion_here = ionization(drop)
assert ion_here < 1
onset = brentq(lambda v: ionization(v) - 1, drop, 1500.0)
onset_field = radial_field(a, outer_radius(onset, g), g)
gap_eV, mass_rel = 3.2, 0.2
tunnel_exp = (np.pi * np.sqrt(mass_rel * const.m_e) * (gap_eV * q)**1.5
              / (2 * np.sqrt(2) * const.hbar * q * peak * 1e6))
acceptors_cm3 = 1e19
p_width_nm = eps * peak * 1e6 / (q * acceptors_cm3 * 1e6) * 1e9
p_drop = peak * 1e6 * p_width_nm * 1e-9 / 2
debye = [np.sqrt(eps * const.k * T / (q*q * donors_cm3 * 1e6)) * 1e6 for T in (300, 450)]
g_other = g * eps_r / eps_r_other
peak_other = radial_field(a, outer_radius(drop, g_other), g_other)
surface_cm2 = 1e12
surface_field = q * surface_cm2 * 1e4 / eps * 1e-6
surface_share = (2 * (R - a) * 1e-4 * surface_cm2
                 / (np.pi / 2 * (R*R - a*a) * 1e-8 * donors_cm3))

print(f"sphere test, smallest gain / guaranteed gain: {smallest_ratio:.2f}")
print(f"solver square side: {side:.1f} um, cell {h:.2f} um")
print(f"uniform doping, peak at electrode: {hits} of {draws} random biases")
print(f"graded doping, relative slope: {slope_rel:.2f} per um")
print(f"graded doping, largest cell-centre field, next to electrode: {graded_peak/100:.3f} MV/cm")
print(f"doping pocket, Gaussian width: {pocket_width:.2f} um")
print(f"doping pocket, interior peak: {pocket_peak/100:.4f} MV/cm")
print(f"doping pocket, peak cell centre to nearest boundary: {pocket_depth:.2f} um")
print(f"surface patch, peak charge density: {patch_cm2:.1e} cm^-2")
print(f"surface patch, largest cell-centre field, just below surface: {patch_peak/100:.3f} MV/cm")
print(f"donor density N: {donors_cm3:.1e} cm^-3")
print(f"relative permittivity: {eps_r:.1f}")
print(f"stripe radius a: {a:.2f} um")
print(f"total junction drop V: {drop:.0f} V")
print(f"g = qN/eps: {g:.3f} V/um^2")
print(f"depletion radius R: {R:.3f} um")
print(f"depletion depth R - a: {R-a:.3f} um")
print(f"peak field at junction: {peak:.1f} V/um = {peak/100:.3f} MV/cm")
print(f"planar junction, depletion depth: {planar_width:.3f} um")
print(f"planar junction, peak field: {planar_peak/100:.3f} MV/cm")
print(f"curved / planar peak field: {peak/planar_peak:.2f}")
print(f"mid-depth radius: {mid:.3f} um")
print(f"mid-depth distance to boundary: {distance:.3f} um")
print(f"mid-depth field: {mid_field/100:.4f} MV/cm")
print(f"guaranteed boundary field from mid-depth: {bound/100:.4f} MV/cm")
print(f"mid-depth Laplacian of |E|^2: {lap_u:.0f} V^2/um^4")
print(f"its lower bound g^2: {g*g:.0f} V^2/um^4")
print(f"allowed relative doping slope at peak field: {100*g/(2*peak):.2f} % per um")
print(f"hole ionization prefactor (rough): {ion_a_cm:.1e} cm^-1")
print(f"hole ionization field constant (rough): {ion_b_cm:.1e} V/cm")
print(f"ionization integral at V: {ion_here:.2e}")
print(f"drop where integral reaches one: {onset:.0f} V")
print(f"peak field at that drop: {onset_field/100:.2f} MV/cm")
print(f"gap (rough): {gap_eV:.1f} eV, tunnelling mass (rough): {mass_rel:.1f} m_e")
print(f"tunnelling exponent at peak field: {tunnel_exp:.0f}")
print(f"p+ acceptor density: {acceptors_cm3:.1e} cm^-3")
print(f"p+ depletion width: {p_width_nm:.2f} nm, its drop: {p_drop:.3f} V")
print(f"Debye length at 300 K: {debye[0]*1000:.1f} nm, at 450 K: {debye[1]*1000:.1f} nm")
print(f"other principal relative permittivity: {eps_r_other:.1f}")
print(f"peak field change if it were the only, scalar permittivity (not the effect of anisotropy): {100*(peak_other/peak-1):.2f} %")
print(f"surface charge density (rough): {surface_cm2:.1e} cm^-2")
print(f"its normal field, all into semiconductor: {surface_field/100:.3f} MV/cm")
print(f"surface charge / donor charge: {100*surface_share:.1f} %")
print("all tests passed")
```

It prints:

```
sphere test, smallest gain / guaranteed gain: 4.65
solver square side: 4.0 um, cell 0.08 um
uniform doping, peak at electrode: 40 of 40 random biases
graded doping, relative slope: 0.10 per um
graded doping, largest cell-centre field, next to electrode: 0.363 MV/cm
doping pocket, Gaussian width: 0.30 um
doping pocket, interior peak: 0.0269 MV/cm
doping pocket, peak cell centre to nearest boundary: 1.56 um
surface patch, peak charge density: 5.0e+12 cm^-2
surface patch, largest cell-centre field, just below surface: 0.870 MV/cm
donor density N: 1.0e+16 cm^-3
relative permittivity: 9.7
stripe radius a: 1.00 um
total junction drop V: 200 V
g = qN/eps: 18.655 V/um^2
depletion radius R: 4.545 um
depletion depth R - a: 3.545 um
peak field at junction: 183.3 V/um = 1.833 MV/cm
planar junction, depletion depth: 4.631 um
planar junction, peak field: 0.864 MV/cm
curved / planar peak field: 2.12
mid-depth radius: 2.772 um
mid-depth distance to boundary: 1.772 um
mid-depth field: 0.4363 MV/cm
guaranteed boundary field from mid-depth: 0.4666 MV/cm
mid-depth Laplacian of |E|^2: 2861 V^2/um^4
its lower bound g^2: 348 V^2/um^4
allowed relative doping slope at peak field: 5.09 % per um
hole ionization prefactor (rough): 3.0e+08 cm^-1
hole ionization field constant (rough): 2.5e+07 V/cm
ionization integral at V: 2.34e-03
drop where integral reaches one: 405 V
peak field at that drop: 3.07 MV/cm
gap (rough): 3.2 eV, tunnelling mass (rough): 0.2 m_e
tunnelling exponent at peak field: 56
p+ acceptor density: 1.0e+19 cm^-3
p+ depletion width: 9.83 nm, its drop: 0.901 V
Debye length at 300 K: 37.2 nm, at 450 K: 45.6 nm
other principal relative permittivity: 10.3
peak field change if it were the only, scalar permittivity (not the effect of anisotropy): -1.66 %
surface charge density (rough): 1.0e+12 cm^-2
its normal field, all into semiconductor: 0.187 MV/cm
surface charge / donor charge: 23.0 %
all tests passed
```
